# Exponential drift of copper ions in a p-type Schottky diode: verification in Python

```python
"""Drift of positive copper ions in the depletion layer of a p-type Schottky diode.

Result under test: x(t) = W - (W - x0) exp(-t/tau),
  W = sqrt(2 eps V / (q N)),  tau = eps / (q mu N) = L^2 / D.
x: depth from the metal, x0: start, W: depletion edge, V: total band bending,
N: acceptor density, eps: permittivity, mu and D: ion mobility and diffusivity,
L = sqrt(eps k T / (q^2 N)): Debye length, T: temperature.
The program also sizes some of the effects which this law neglects.
SI units inside; engineering units in the printed output.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

q, k_B, hbar = const.e, const.k, const.hbar
um, cm = 1e-6, 1e-2

# Chosen operating point
T = 340.0
N = 1e14 / cm**3
V = 10.0
n0 = 1e12 / cm**3

# Rough typical material parameters
eps_r = 11.7
D_prefactor = 3e-4 * cm**2
E_migration = 0.18
E_binding = 0.43
lattice = 0.543e-9
barrier = 0.60
richardson = 32.0 / cm**2
hole_velocity = 5e6 * cm
hole_mobility = 400 * cm**2
hole_mass = 0.3 * const.m_e
breakdown = 3e5 / cm
gap_energy = 1.12
ni_300 = 1e10 / cm**3

eps = eps_r * const.epsilon_0
VT = k_B * T / q
D = D_prefactor * np.exp(-E_migration / VT)
mu = D / VT
L = np.sqrt(eps * VT / (q * N))
W = np.sqrt(2 * eps * V / (q * N))
tau = eps / (q * mu * N)
E0 = 2 * V / W


def position(x0, t):
    return W - (W - x0) * np.exp(-t / tau)


# Poisson equation with mobile holes, integrated from the bulk to the metal.
# z: distance from a bulk point in units of L; u: potential in units of kT/q.
def metal_reached(z, s):
    return s[0] - V / VT


metal_reached.terminal = True
seed = 1e-8
poisson = solve_ivp(lambda z, s: [s[1], -np.expm1(-s[0])], (0, 200),
                    [seed, seed], events=metal_reached, dense_output=True,
                    rtol=1e-10, atol=1e-13)
assert poisson.t_events[0].size == 1
z_metal = poisson.t[-1]
E0_full = poisson.y[1, -1] * VT / L
assert abs(E0_full / E0 - 1) < 3e-3      # difference of order kT/(2 q V)
edge_shift = W - E0_full * eps / (q * N)


def full_field(x):
    return poisson.sol(z_metal - x / L)[1] * VT / L


sample_times = np.array([0.0, 1.0, 2.0, 3.0, 5.0]) * tau
starts = [1 * um, 6 * um]
full_paths = []
for x0 in starts:
    run = solve_ivp(lambda t, s: [mu * tau * full_field(s[0] * L) / L],
                    (0, 5), [x0 / L], t_eval=sample_times / tau,
                    rtol=1e-9, atol=1e-10)
    assert run.success
    full_paths.append(run.y[0] * L)
    model = position(x0, sample_times)
    valid = (W - model) > 3 * L
    assert valid.sum() >= 2
    # tolerance: the hole tail shifts the zero extrapolated from the linear
    # field by a few hundredths of L
    assert np.max(np.abs(full_paths[-1] - model)[valid]) < 0.1 * L
assert full_paths[0][-1] > W             # the ion creeps past the nominal edge

# Drift and diffusion in the linear field: master equation on a grid.
# y: gap in units of L, time in units of tau, potential energy y^2/2 in kT.
h = 0.04
y = h * np.arange(-200, 451)
step = np.diff(y**2 / 2)
inward = -step / np.expm1(-step) / h**2
outward = step / np.expm1(step) / h**2
rates = np.diag(inward, 1) + np.diag(outward, -1)
rates -= np.diag(rates.sum(axis=0))
start_index = 450
p0 = np.zeros(y.size)
p0[start_index] = 1.0
t_diff = 1.5
p = expm(rates * t_diff) @ p0
mean_gap = p @ y
variance = p @ (y - mean_gap)**2
mean_law = y[start_index] * np.exp(-t_diff)
variance_law = 1 - np.exp(-2 * t_diff)
assert abs(p.sum() - 1) < 1e-8
assert abs(mean_gap / mean_law - 1) < 0.01       # grid error
assert abs(variance / variance_law - 1) < 0.02   # grid error

# Copper as charged sheets at fixed bias; the edge moves as the sheets move.
# Diffusion and the hole tail, which limit the compression, are left out.
M = 400
W_start = np.sqrt(2 * eps * V / (q * (N - n0)))
sheet = n0 * W_start / M
x_start = (np.arange(M) + 0.5) * W_start / M
deeper = M - 1 - np.arange(M) + 0.5


def edge(x):
    return np.sqrt(2 * (eps * V / q + sheet * x.sum()) / N)


def sheet_velocity(t, s):
    x = s * L
    field = q / eps * (N * (edge(x) - x) - sheet * deeper)
    return mu * field * tau / L


sheets = solve_ivp(sheet_velocity, (0, 5), x_start / L, t_eval=[2, 5],
                   rtol=1e-9, atol=1e-10)
assert sheets.success
densities = []
for column, t in enumerate([2.0, 5.0]):
    x = sheets.y[:, column] * L
    n_sheets = sheet * (M - 1) / (x[-1] - x[0])
    odds = n0 / (N - n0) * np.exp(t)
    assert abs(n_sheets / (N * odds / (1 + odds)) - 1) < 1e-4
    densities.append(n_sheets)
x_two = sheets.y[:, 0] * L
copper_shift = np.max(np.abs(x_two - position(x_start, 2 * tau)))
assert copper_shift < 0.5 * L

# Pairing: steady diffusive capture by one acceptor, by quadrature.
# The pairing ratio counts only the four nearest sites; binding at more
# distant sites would raise it.
R = q / (4 * np.pi * eps * VT)
jump = lattice * np.sqrt(3) / 4
resistance = quad(lambda w: np.exp(-R * w), 0, 1 / jump,
                  epsabs=0, epsrel=1e-10, points=[1 / R, 5 / R])[0]
capture_rate = 4 * np.pi * D * N / resistance
assert abs(capture_rate * tau - 1) < 1e-5
site_density = 8 / lattice**3
KN = 4 * N / site_density * np.exp(E_binding / VT)
release = 1 / KN
exchange = np.array([[-2.0, release], [1.0, -release]])
slow_time = -1 / np.max(np.linalg.eigvals(exchange).real)
assert abs(slow_time - (1 + KN)) < 2e-3  # second order in KN

# Hopping in the largest field: forward minus backward jumps on a linear
# chain along the field, not on the real network of interstitial sites.
z = E0 * jump / (2 * VT)
hop_excess = (np.exp(z) - np.exp(-z)) / (2 * z) - 1
assert hop_excess < 1e-3

# Image force, leakage and other device limits
x_image = np.sqrt(q / (16 * np.pi * eps * E0))
x_balance = brentq(lambda x: q / (4 * np.pi * eps * (2 * x)**2)
                   - q * N * (W - x) / eps, 1e-10, 1e-7, xtol=1e-15)
assert abs(x_balance / x_image - 1) < 1e-3
lowering = q / (16 * np.pi * eps * x_image) + E0 * x_image
leakage = richardson * T**2 * np.exp(-(barrier - lowering) / VT)
leak_ratio = leakage / (q * hole_velocity * N)
ni = ni_300 * (T / 300)**1.5 * np.exp(
    -gap_energy * q / (2 * k_B) * (1 / T - 1 / 300))
E00 = hbar / 2 * np.sqrt(N / (hole_mass * eps))
hole_time = eps / (q * hole_mobility * N)
assert E0 < breakdown and E00 < VT and leak_ratio < 0.01 and ni < 0.01 * N


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Temperature", T, "K")
show("Acceptor density", N * cm**3, "cm^-3")
show("Total band bending", V, "V")
show("Initial copper density", n0 * cm**3, "cm^-3")
show("Relative permittivity (rough)", eps_r)
show("Diffusivity prefactor (rough)", D_prefactor / cm**2, "cm2/s")
show("Migration energy (rough)", E_migration, "eV")
show("Thermal voltage kT/q", VT * 1e3, "mV")
show("Copper diffusivity D", D / cm**2, "cm2/s")
show("Copper mobility mu", mu / cm**2, "cm2/Vs")
show("Debye length L", L / um, "um")
show("Depletion width W", W / um, "um")
show("Field at metal E0", E0 * cm / 1e6, "MV/cm")
show("Time constant tau", tau * 1e3, "ms")
show("Gap halving time", tau * np.log(2) * 1e3, "ms")
for x0, path in zip(starts, full_paths):
    for t, x_full in zip(sample_times, path):
        print(f"x0={x0/um:.0f} um, t={t*1e3:.3f} ms ({t/tau:.0f} tau): "
              f"law {position(x0, t)/um:.3f}, with holes {x_full/um:.3f} um")
    show("  time until gap = L", tau * np.log((W - x0) / L) * 1e3, "ms")
show("Shift of extrapolated field zero towards metal by holes", edge_shift / um, "um")
print(f"Diffusion test, start gap {y[start_index]:.0f} L, t={t_diff} tau:")
print(f"  mean gap/L: grid {mean_gap:.4f}, law {mean_law:.4f}")
print(f"  variance/L^2: grid {variance:.4f}, law {variance_law:.4f}")
for t, n in zip([2, 5], densities):
    print(f"Copper n/N at {t} tau, no diffusion: with own charge {n/N:.4f}, "
          f"without {n0/N*np.exp(t):.4f}")
show("Largest copper-charge shift at 2 tau", copper_shift / um, "um")
show("Time tau ln(N/n0)", tau * np.log(N / n0) * 1e3, "ms")
show("Coulomb capture radius R", R * 1e9, "nm")
show("Capture rate times tau (quadrature)", capture_rate * tau)
show("Pair binding energy (rough)", E_binding, "eV")
show("Pairing ratio K N (nearest sites only)", KN)
show("Slow time/tau with pairing (nearest sites only)", slow_time)
show("Relative hopping excess at E0 (linear chain)", hop_excess)
show("Image-force balance depth", x_balance * 1e9, "nm")
show("Hole barrier (rough)", barrier, "eV")
show("Barrier lowering", lowering * 1e3, "meV")
show("Leakage current density (thermionic)", leakage * cm**2, "A/cm2")
show("Leakage hole density / N near metal", leak_ratio)
show("Intrinsic density / N (rough)", ni / N)
show("Tunnelling energy E00", E00 * 1e3, "meV")
show("Breakdown field (rough)", breakdown * cm / 1e6, "MV/cm")
show("E0 / breakdown field", E0 / breakdown)
show("Hole dielectric response time", hole_time * 1e12, "ps")
print("OK")
```

Printed output:

```
Temperature: 340 K
Acceptor density: 1e+14 cm^-3
Total band bending: 10 V
Initial copper density: 1e+12 cm^-3
Relative permittivity (rough): 11.7
Diffusivity prefactor (rough): 0.0003 cm2/s
Migration energy (rough): 0.18 eV
Thermal voltage kT/q: 29.3 mV
Copper diffusivity D: 6.442e-07 cm2/s
Copper mobility mu: 2.199e-05 cm2/Vs
Debye length L: 0.4352 um
Depletion width W: 11.37 um
Field at metal E0: 0.01759 MV/cm
Time constant tau: 2.941 ms
Gap halving time: 2.038 ms
x0=1 um, t=0.000 ms (0 tau): law 1.000, with holes 1.000 um
x0=1 um, t=2.941 ms (1 tau): law 7.556, with holes 7.546 um
x0=1 um, t=5.882 ms (2 tau): law 9.968, with holes 9.954 um
x0=1 um, t=8.823 ms (3 tau): law 10.855, with holes 10.852 um
x0=1 um, t=14.704 ms (5 tau): law 11.302, with holes 11.480 um
  time until gap = L: 9.325 ms
x0=6 um, t=0.000 ms (0 tau): law 6.000, with holes 6.000 um
x0=6 um, t=2.941 ms (1 tau): law 9.396, with holes 9.385 um
x0=6 um, t=5.882 ms (2 tau): law 10.645, with holes 10.634 um
x0=6 um, t=8.823 ms (3 tau): law 11.104, with holes 11.142 um
x0=6 um, t=14.704 ms (5 tau): law 11.336, with holes 11.590 um
  time until gap = L: 7.39 ms
Shift of extrapolated field zero towards metal by holes: 0.01667 um
Diffusion test, start gap 10 L, t=1.5 tau:
  mean gap/L: grid 2.2322, law 2.2313
  variance/L^2: grid 0.9521, law 0.9502
Copper n/N at 2 tau, no diffusion: with own charge 0.0695, without 0.0739
Copper n/N at 5 tau, no diffusion: with own charge 0.5999, without 1.4841
Largest copper-charge shift at 2 tau: 0.08314 um
Time tau ln(N/n0): 13.54 ms
Coulomb capture radius R: 4.201 nm
Capture rate times tau (quadrature): 1
Pair binding energy (rough): 0.43 eV
Pairing ratio K N (nearest sites only): 0.01893
Slow time/tau with pairing (nearest sites only): 1.019
Relative hopping excess at E0 (linear chain): 8.3e-06
Image-force balance depth: 4.183 nm
Hole barrier (rough): 0.6 eV
Barrier lowering: 14.71 meV
Leakage current density (thermionic): 0.007807 A/cm2
Leakage hole density / N near metal: 9.745e-05
Intrinsic density / N (rough): 0.001543
Tunnelling energy E00: 0.0991 meV
Breakdown field (rough): 0.3 MV/cm
E0 / breakdown field: 0.05862
Hole dielectric response time: 161.6 ps
OK
```
